# Locating Trapped Oxide Electrons from Two Fixed-Current Tunnelling Voltages: a program that tests the result

```python
"""
Result under test: electrons trapped in an oxide of thickness d raise the
fixed-current tunnelling voltage magnitude by A (substrate injection) and
B (gate injection). Their centroid, measured from the gate, is d*A/(A+B), and
their areal density is eps*(A+B)/(q*d).
Independent road: Poisson equation at imposed voltage, WKB transmission,
thermal supply integral, then a search for the voltage restoring the current.
Lengths are in nm, energies in eV, fields in V/nm (1 V/nm = 10 MV/cm).
A 'profile' lists the field step q*n/eps of the charge on each grid node,
ordered from gate to substrate; trapped electrons count as positive.
"""
import numpy as np
from scipy.constants import e, hbar, h, k, m_e, epsilon_0, pi
from scipy.linalg import solve_banded
from scipy.optimize import brentq

NODES = 1001
ENERGY = np.linspace(-1.2, 0.7, 191)      # relative to cathode Fermi level


def barrier_energy(drop, d, barrier, steps, image=False):
    """Carrier energy from emitter to collector, from Poisson's equation."""
    dz = d / (NODES - 1)
    rhs = -steps[1:-1] * dz
    rhs[0] -= barrier
    rhs[-1] -= barrier - drop
    bands = np.ones((3, NODES - 2))
    bands[1] = -2.0
    energy = np.empty(NODES)
    energy[0], energy[-1] = barrier, barrier - drop
    energy[1:-1] = solve_banded((1, 1), bands, rhs)
    if image:
        z = np.linspace(0, d, NODES)
        strength = e / (16 * pi * epsilon_0 * 2.15) * 1e9
        energy[1:] -= strength / z[1:]
        energy[0] = -5.0
    return energy


def wkb_exponent(energy, d, mass, levels):
    """2*integral of kappa dz, exact for a piecewise linear barrier."""
    u = energy[None, :] - np.atleast_1d(levels)[:, None]
    root = np.sqrt(np.maximum(u, 0))
    a, b = root[:, :-1], root[:, 1:]
    inside = (a > 0) & (b > 0)
    full = (a * a + a * b + b * b) / (a + b + 1e-300)
    cut = (a**3 + b**3) / (np.abs(np.diff(energy))[None, :] + 1e-300)
    integral = (2 / 3) * np.where(inside, full, cut).sum(axis=1)
    integral *= d / (NODES - 1)
    return 2 * np.sqrt(2 * mass * m_e * e) / hbar * 1e-9 * integral


def current(drop, d, barrier, mass, steps, temp=300.0, image=False):
    """Tunnel current density in A/cm2."""
    energy = barrier_energy(drop, d, barrier, steps, image)
    kt = k * temp / e
    supply = np.logaddexp(0, -ENERGY / kt)
    y = np.exp(-wkb_exponent(energy, d, mass, ENERGY)) * supply
    integral = np.sum((y[1:] + y[:-1]) / 2 * np.diff(ENERGY))
    return e * m_e * k * temp / (2 * pi**2 * hbar**3) * integral * e * 1e-4


def find_drop(target, d, current_of_drop):
    return brentq(lambda v: np.log(current_of_drop(v) / target),
                  0.35 * d, 1.1 * d, xtol=1e-10)


phi_sub, phi_gate, mass_ox = 2.7, 3.1, 0.42
phi_hole, mass_hole = 3.0, 0.58


def voltages(profile, d, j_sub, j_gate, temp=300.0, image=False):
    sub = find_drop(j_sub, d, lambda v: current(
        v, d, phi_sub, mass_ox, profile[::-1], temp, image))
    gate = find_drop(j_gate, d, lambda v: current(
        v, d, phi_gate, mass_ox, profile, temp, image))
    return np.array([sub, gate])


def sheets(positions, strengths):
    """Charge sheets at fractional distances from the gate."""
    p = np.zeros(NODES)
    for x, s in zip(positions, strengths):
        p[int(round(x * (NODES - 1)))] += s
    return p


def centroid(shift):
    return shift[0] / (shift[0] + shift[1])


# Inputs of the worked example
d, j_read, eps_r = 50.0, 1e-6, 3.9
measured = np.array([0.6, 0.2])
eps = eps_r * epsilon_0
fraction = centroid(measured)
step = measured.sum() / d
density = eps * step * 1e9 / e * 1e-4      # cm^-2
none = np.zeros(NODES)
fresh = voltages(none, d, j_read, j_read)
field_sub, field_gate = fresh / d
reach_sub, reach_gate = phi_sub / field_sub, phi_gate / field_gate

# The current model agrees with the Fowler-Nordheim law at low temperature
f_si = 0.7e9
slope = 4 * np.sqrt(2 * mass_ox * m_e) * (phi_sub * e)**1.5 / (3 * hbar * e)
fn = (e**3 * f_si**2 / (8 * pi * h * mass_ox * phi_sub * e)
      * np.exp(-slope / f_si) * 1e-4)
assert abs(current(0.7 * d, d, phi_sub, mass_ox, none, 30.0) / fn - 1) < 0.10

# Different profiles with the same two moments give the same two shifts
one_sheet = sheets([0.75], [step])
two_sheets = sheets([0.65, 0.85], [step / 2, step / 2])
for profile in (one_sheet, two_sheets):
    simulated = voltages(profile, d, j_read, j_read) - fresh
    assert np.allclose(simulated, measured, atol=1e-4)
    assert abs(centroid(simulated) - 0.75) < 1e-3
simulated = voltages(one_sheet, d, j_read, j_read) - fresh

# Irregular profile, other thickness, unequal read currents
rng = np.random.default_rng(4)
x_rel = np.linspace(0, 1, NODES)
irregular = np.where((x_rel > 0.25) & (x_rel < 0.75),
                     rng.random(NODES) * (1.2 - x_rel), 0)
irregular *= 0.02 / irregular.sum()
shift = (voltages(irregular, 40.0, 1e-7, 1e-5)
         - voltages(none, 40.0, 1e-7, 1e-5))
true_centroid = (irregular * x_rel).sum() / irregular.sum()
assert abs(centroid(shift) - true_centroid) < 1e-3
assert abs(shift.sum() / 40.0 - irregular.sum()) < 1e-5

# Mixed signs can put the net centroid outside the oxide
mixed = voltages(sheets([0.7, 0.3], [step, -step / 2]),
                 d, j_read, j_read) - fresh
assert abs(centroid(mixed) - 1.1) < 2e-3 and mixed[1] < 0

# Image force changes the voltages but not their shifts
fresh_image = voltages(none, d, j_read, j_read, image=True)
shift_image = voltages(one_sheet, d, j_read, j_read, image=True) - fresh_image
assert np.all(fresh_image < fresh - 1)
assert np.allclose(shift_image, measured, atol=1e-3)

# Flat band: gate voltage that cancels the field at the substrate
at_zero = barrier_energy(0.0, d, phi_gate, one_sheet)
flatband = -(at_zero[-1] - at_zero[-2]) / (d / (NODES - 1)) * d
assert abs(flatband - simulated[0]) < 1e-4

# Charge inside the barrier: first-order law against fixed WKB exponent
def exponent_at(drop, steps):
    energy = barrier_energy(drop, d, phi_sub, steps)
    return wkb_exponent(energy, d, mass_ox, 0.0)[0]


goal = exponent_at(fresh[0], none)
tiny = 1e-4 * field_sub
near_law = {}
for s in (1.0, 2.0, 3.0):
    weak = sheets([s / d], [tiny])         # here ordered from the cathode
    v = brentq(lambda u: exponent_at(u, weak) - goal,
               fresh[0] - 1, fresh[0] + 1, xtol=1e-12)
    near_law[s] = (d - s) - d * (1 - s / reach_sub)**1.5
    assert abs((v - fresh[0]) / tiny - near_law[s]) < 0.05

# Uniform charge over the substrate half: same true centroid, enters barrier
half = np.where(x_rel >= 0.5 - 1e-9, 1.0, 0.0)
half[NODES // 2] = half[-1] = 0.5
half *= step / half.sum()
assert abs((half * x_rel).sum() / half.sum() - 0.75) < 1e-6
spread = voltages(half, d, j_read, j_read) - fresh
spread_law = measured[0] - step * d * 0.4 * reach_sub / (d / 2)
assert abs(spread[0] - spread_law) < 0.01
assert abs(spread[1] - measured[1]) < 1e-3

# Hole injection from the substrate during gate injection
def total_current(v, profile):
    return (current(v, d, phi_gate, mass_ox, profile)
            + current(v, d, phi_hole, mass_hole, -profile[::-1]))


v_hole_0 = find_drop(j_read, d, lambda v: total_current(v, none))
v_hole_1 = find_drop(j_read, d, lambda v: total_current(v, one_sheet))
share_0 = current(v_hole_0, d, phi_hole, mass_hole, none) / j_read
share_1 = current(v_hole_1, d, phi_hole, mass_hole,
                  -one_sheet[::-1]) / j_read
with_holes = np.array([simulated[0], v_hole_1 - v_hole_0])
assert with_holes[1] < simulated[1] and share_1 > share_0

# Second reading taken 10 K hotter, barrier heights held fixed
hot = voltages(one_sheet, d, j_read, j_read, temp=310.0) - fresh
assert np.all(hot < simulated)

# Change of band bending in the anode, where the field rises by 'step'
def poly_depletion(field):
    return (eps * field * 1e9)**2 / (2 * e * 11.7 * epsilon_0 * 1e26)


def accumulation(field):                   # Thomas-Fermi, hole mass m_e
    d2 = (eps * field * 1e9)**2 / (9.7 * epsilon_0)
    return (1.25 * d2 * 3 * pi**2 * hbar**3
            / (e * (2 * m_e * e)**1.5))**0.4


d_poly = poly_depletion(field_sub + step) - poly_depletion(field_sub)
d_acc = accumulation(field_gate + step) - accumulation(field_gate)
bent = measured + np.array([d_poly, d_acc])

# Reading error, checked by random sampling
read_error = 0.01
sigma = read_error * np.hypot(*measured) / measured.sum()**2
sample = measured[:, None] + read_error * rng.standard_normal((2, 200000))
assert abs(np.std(centroid(sample)) / sigma - 1) < 0.02

fluence = j_read / e                       # electrons per cm2 per second
capture = 0.01 * density / fluence

print(f"oxide thickness: {d:.1f} nm; permittivity ratio: {eps_r:.1f}")
print(f"read current density: {j_read:.1e} A/cm2; temperature: 300 K")
print(f"electron barriers SiC, poly: {phi_sub:.1f}, {phi_gate:.1f} eV")
print(f"oxide electron mass: {mass_ox:.2f} m0")
print(f"given shifts sub, gate: {measured[0]:.2f}, {measured[1]:.2f} V")
print(f"centroid from gate / thickness: {fraction:.4f}")
print(f"centroid from gate: {fraction*d:.2f} nm")
print(f"centroid from substrate: {(1-fraction)*d:.2f} nm")
print(f"field step at charge: {10*step:.3f} MV/cm")
print(f"trapped electron density: {density:.3e} cm^-2")
print(f"fresh oxide drop, substrate inj.: {fresh[0]:.2f} V")
print(f"fresh oxide drop, gate inj.: {fresh[1]:.2f} V")
print(f"cathode field, substrate inj.: {10*field_sub:.3f} MV/cm")
print(f"cathode field, gate inj.: {10*field_gate:.3f} MV/cm")
print(f"tunnel distance, substrate inj.: {reach_sub:.2f} nm")
print(f"tunnel distance, gate inj.: {reach_gate:.2f} nm")
print(f"simulated shift, substrate inj.: {simulated[0]:.4f} V")
print(f"simulated shift, gate inj.: {simulated[1]:.4f} V")
print(f"simulated centroid fraction: {centroid(simulated):.4f}")
print(f"flat-band shift: {flatband:.4f} V")
print(f"mixed-sign test centroid fraction: {centroid(mixed):.3f}")
print(f"image force, fresh drops: {fresh_image[0]:.2f}, "
      f"{fresh_image[1]:.2f} V")
print(f"image force, shifts: {shift_image[0]:.4f}, {shift_image[1]:.4f} V")
for s, lever in near_law.items():
    print(f"sheet {s:.0f} nm from SiC, first-order shift: {step*lever:.3f} V")
print(f"half-oxide spread, shifts: {spread[0]:.3f}, {spread[1]:.3f} V")
print(f"half-oxide spread, first-order sub shift: {spread_law:.3f} V")
print(f"half-oxide spread, apparent centroid: {centroid(spread):.3f}")
print(f"hole barrier, mass: {phi_hole:.1f} eV, {mass_hole:.2f} m0")
print(f"hole current share before, after: {100*share_0:.2f}, "
      f"{100*share_1:.2f} %")
print(f"with holes, gate-injection shift: {with_holes[1]:.3f} V")
print(f"with holes, apparent centroid: {centroid(with_holes):.3f}")
print(f"10 K hotter reading, shifts: {hot[0]:.3f}, {hot[1]:.3f} V")
print(f"10 K hotter reading, apparent centroid: {centroid(hot):.3f}")
print(f"poly depletion change (1e20 cm^-3): {1000*d_poly:.1f} mV")
print(f"SiC accumulation change: {1000*d_acc:.1f} mV")
print(f"with band bending, apparent centroid: {centroid(bent):.3f}")
print(f"reading error per shift: {read_error:.3f} V")
print(f"resulting centroid error: {sigma:.4f} of d = {sigma*d:.2f} nm")
print(f"electrons injected per second: {fluence:.2e} cm^-2")
print(f"capture share adding 1% charge per second: {capture:.1e}")
print(f"anode field after trapping, substrate inj.: "
      f"{10*(field_sub+step):.2f} MV/cm")
print(f"anode field after trapping, gate inj.: "
      f"{10*(field_gate+step):.2f} MV/cm")
print(f"share of rough 10 MV/cm breakdown field: "
      f"{100*(field_gate+step):.0f} %")
print("tests ok")
```

Printed output:

```
oxide thickness: 50.0 nm; permittivity ratio: 3.9
read current density: 1.0e-06 A/cm2; temperature: 300 K
electron barriers SiC, poly: 2.7, 3.1 eV
oxide electron mass: 0.42 m0
given shifts sub, gate: 0.60, 0.20 V
centroid from gate / thickness: 0.7500
centroid from gate: 37.50 nm
centroid from substrate: 12.50 nm
field step at charge: 0.160 MV/cm
trapped electron density: 3.448e+11 cm^-2
fresh oxide drop, substrate inj.: 30.76 V
fresh oxide drop, gate inj.: 37.64 V
cathode field, substrate inj.: 6.152 MV/cm
cathode field, gate inj.: 7.529 MV/cm
tunnel distance, substrate inj.: 4.39 nm
tunnel distance, gate inj.: 4.12 nm
simulated shift, substrate inj.: 0.6000 V
simulated shift, gate inj.: 0.2000 V
simulated centroid fraction: 0.7500
flat-band shift: 0.6000 V
mixed-sign test centroid fraction: 1.100
image force, fresh drops: 28.36, 34.89 V
image force, shifts: 0.6000, 0.2000 V
sheet 1 nm from SiC, first-order shift: 0.241 V
sheet 2 nm from SiC, first-order shift: 0.447 V
sheet 3 nm from SiC, first-order shift: 0.610 V
half-oxide spread, shifts: 0.542, 0.200 V
half-oxide spread, first-order sub shift: 0.544 V
half-oxide spread, apparent centroid: 0.731
hole barrier, mass: 3.0 eV, 0.58 m0
hole current share before, after: 1.80, 3.82 %
with holes, gate-injection shift: 0.177 V
with holes, apparent centroid: 0.773
10 K hotter reading, shifts: 0.574, 0.177 V
10 K hotter reading, apparent centroid: 0.765
poly depletion change (1e20 cm^-3): 7.2 mV
SiC accumulation change: 3.0 mV
with band bending, apparent centroid: 0.749
reading error per shift: 0.010 V
resulting centroid error: 0.0099 of d = 0.49 nm
electrons injected per second: 6.24e+12 cm^-2
capture share adding 1% charge per second: 5.5e-04
anode field after trapping, substrate inj.: 6.31 MV/cm
anode field after trapping, gate inj.: 7.69 MV/cm
share of rough 10 MV/cm breakdown field: 77 %
tests ok
```
